# Why Two Vertical Mirrors Forbid Interlayer Dzyaloshinskii-Moriya Coupling Between Uniform Layers: a program that tests the result

```python
"""Symmetry of interlayer Dzyaloshinskii-Moriya coupling.

Result under test: the energy D.(m1 x m2) of two uniform magnetic layers
vanishes if the complete stack has two nonparallel vertical mirror planes.
m1, m2: unit magnetizations; D: axial coupling vector; z: stack normal.
A mirror with normal n acts on axial vectors as R = 2 n n^T - 1.
D is extracted from diagonalized electron energies of a three-layer model:
magnetic s layer / heavy p layer with spin-orbit coupling / magnetic s layer.
Lengths are in nm and electron energies in eV unless stated otherwise.
"""
import numpy as np
from scipy import constants as sc
from scipy.optimize import minimize

SPACING = 0.277          # in-plane atomic spacing
EXCHANGE = 1.5           # exchange splitting of each magnetic layer
SPIN_ORBIT = 0.5         # coefficient of L.S on the spacer
SMEARING = 0.15          # electronic kT used to smooth the level filling
ONSITE = (-0.5, 0.3, -0.2)
V_SS, V_SP, V_PP_SIGMA, V_PP_PI = -0.6, 0.9, 1.0, -0.3
DECAY, CUTOFF = 0.08, 0.62
HEIGHTS = (0.21, 0.23)
ZERO = 1e-11             # rounding tolerance for forbidden energies
NONZERO = 1e-8           # floor for energies that symmetry permits

PAULI = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
LEVI = np.zeros((3, 3, 3))
for a, b, c in ((0, 1, 2), (1, 2, 0), (2, 0, 1)):
    LEVI[a, b, c], LEVI[a, c, b] = 1, -1
ORBITALS = (slice(0, 1), slice(1, 4), slice(4, 5))


def radial(r):
    """Hopping relative to its value scale; smooth and isotropic cutoff."""
    inside = (r > 1e-9) & (r < CUTOFF)
    return np.where(inside, np.exp(-(r - SPACING) / DECAY)
                    * (1 - (r / CUTOFF)**2)**2, 0.0)


def make_sites(spacer_xy=(0, 0), top_xy=(0, 0), heights=HEIGHTS):
    return np.array([[0, 0, 0], [*spacer_xy, heights[0]],
                     [*top_xy, sum(heights)]], dtype=float)


def electron_hamiltonian(lattice, sites, mesh=6, soc=SPIN_ORBIT,
                         onsite=ONSITE):
    """Nonmagnetic Bloch Hamiltonian; mesh=0 means an isolated atom triple."""
    if mesh == 0:
        cells, k = np.zeros((1, 2)), np.zeros((1, 2))
    else:
        grid = np.arange(-4, 5)
        cells = np.array([(i, j) for i in grid for j in grid])
        k = np.array([(i, j) for i in range(mesh) for j in range(mesh)]) / mesh
    phase = np.exp(2j * np.pi * k @ cells.T)
    shifts = np.column_stack((cells @ lattice, np.zeros(len(cells))))
    spatial = np.zeros((len(k), 5, 5), complex)
    for i, j in ((0, 0), (1, 1), (2, 2), (0, 1), (2, 1), (0, 2)):
        bond = shifts + sites[j] - sites[i]
        length = np.linalg.norm(bond, axis=1)
        unit = bond / np.where(length > 1e-9, length, 1)[:, None]
        strength = radial(length)[:, None, None]
        if i == 1 and j == 1:
            hop = V_PP_PI * np.eye(3) + (V_PP_SIGMA - V_PP_PI) * (
                unit[:, :, None] * unit[:, None, :])
        elif j == 1:
            hop = V_SP * unit[:, None, :]
        else:
            hop = V_SS * np.ones((len(bond), 1, 1))
        block = np.einsum('km,mab->kab', phase, strength * hop)
        if i == j:
            block = block + onsite[i] * np.eye(block.shape[1])
        spatial[:, ORBITALS[i], ORBITALS[j]] = block
        if i != j:
            spatial[:, ORBITALS[j], ORBITALS[i]] = block.conj().swapaxes(1, 2)
    full = np.einsum('kab,st->kasbt', spatial, np.eye(2)).reshape(-1, 10, 10)
    for axis in range(3):
        full[:, 2:8, 2:8] += soc / 2 * np.kron(-1j * LEVI[axis], PAULI[axis])
    return full


def electron_energy(base, m1, m2, smearing=SMEARING):
    """Grand potential per cell at chemical potential zero."""
    m1, m2 = np.atleast_2d(m1), np.atleast_2d(m2)
    magnetic = np.zeros((len(m1), 10, 10), complex)
    magnetic[:, :2, :2] = -EXCHANGE / 2 * np.einsum('na,ast->nst', m1, PAULI)
    magnetic[:, 8:, 8:] = -EXCHANGE / 2 * np.einsum('na,ast->nst', m2, PAULI)
    levels = np.linalg.eigvalsh(base[None] + magnetic[:, None])
    return -smearing * np.logaddexp(0, -levels / smearing).sum(2).mean(1)


def coupling_vector(base, nz=3, nphi=6, smearing=SMEARING):
    """Project energies onto m1_a m2_b and return the antisymmetric vector."""
    z, wz = np.polynomial.legendre.leggauss(nz)
    phi = 2 * np.pi * np.arange(nphi) / nphi
    zz, pp = np.repeat(z, nphi), np.tile(phi, nz)
    rho = np.sqrt(1 - zz**2)
    nodes = np.column_stack((rho * np.cos(pp), rho * np.sin(pp), zz))
    weights = np.repeat(wz, nphi) / (2 * nphi)
    # Time reversal makes E(-m1,-m2)=E(m1,m2), so half the m1 nodes suffice.
    half = np.flatnonzero(np.tile(np.arange(nphi) < nphi // 2, nz))
    first = np.repeat(half, len(nodes))
    second = np.tile(np.arange(len(nodes)), len(half))
    energy = electron_energy(base, nodes[first], nodes[second], smearing)
    weighted = 2 * weights[first] * weights[second] * (energy - energy.mean())
    tensor = 9 * np.einsum('n,na,nb->ab', weighted, nodes[first],
                           nodes[second])
    return 0.5 * np.einsum('cab,ab->c', LEVI, tensor)


def symmetry_projector(lattice, sites):
    """Find vertical symmetries from geometry; average their axial actions."""
    inverse = np.linalg.inv(lattice)
    actions, mirrors = [np.eye(3)], 0
    candidates = []
    for degree in range(0, 180, 15):
        t = np.radians(degree)
        n = np.array([np.cos(t), np.sin(t), 0])
        candidates.append((np.eye(3) - 2 * np.outer(n, n), True))
    for degree in (60, 90, 120, 180, 240, 270, 300):
        t = np.radians(degree)
        candidates.append((np.array([[np.cos(t), -np.sin(t), 0],
                                     [np.sin(t), np.cos(t), 0],
                                     [0, 0, 1]]), False))
    for operation, is_mirror in candidates:
        planar = operation[:2, :2]
        cells = lattice @ planar.T @ inverse
        offsets = (sites[:, :2] @ planar.T - sites[:, :2]) @ inverse
        both = np.vstack((cells, offsets))
        if np.allclose(both, np.round(both), atol=1e-8):
            actions.append(np.linalg.det(operation) * operation)
            mirrors += is_mirror
    return np.mean(actions, axis=0), mirrors


def strained(lattice, sites, strain, degree):
    t = np.radians(degree)
    n = np.array([np.cos(t), np.sin(t)])
    deform = np.eye(2) + strain * np.outer(n, n)
    moved = sites.copy()
    moved[:, :2] = sites[:, :2] @ deform.T
    return lattice @ deform.T, moved


square = SPACING * np.eye(2)
rectangle = np.diag([SPACING, 0.33])
oblique = np.array([[SPACING, 0], [0.33 * np.cos(np.radians(75)),
                                  0.33 * np.sin(np.radians(75))]])
triangular = SPACING * np.array([[1, 0], [0.5, np.sqrt(3) / 2]])
hollow = np.array([0, SPACING / np.sqrt(3)])
on_top = make_sites()
fcc_sites = make_sites(hollow, 2 * hollow)
cases = [
    ('square C4v', square, on_top),
    ('rectangular C2v', rectangle, on_top),
    ('fcc(111) C3v', triangular, fcc_sites),
    ('fcc, 1% strain at 0 deg', *strained(triangular, fcc_sites, 0.01, 0)),
    ('fcc, 1% strain at 15 deg', *strained(triangular, fcc_sites, 0.01, 15)),
    ('square, top slid along x', square, make_sites((0, 0), (0.05, 0))),
    ('oblique, C2 axis only', oblique, on_top),
]

print('Model: s / p / s layers, energies per surface cell')
print(f'Spacing {SPACING:.3f} nm; heights {HEIGHTS[0]:.2f}, {HEIGHTS[1]:.2f} nm')
print(f'Exchange splitting {EXCHANGE:.2f} eV; spin-orbit {SPIN_ORBIT:.2f} eV')
print(f'Electronic smearing {SMEARING:.2f} eV; k mesh 6 x 6')
print('Stack: mirrors; allowed dimensions; Dx, Dy, Dz in micro-eV')
results = {}
for name, lattice, sites in cases:
    projector, mirrors = symmetry_projector(lattice, sites)
    dimension = int(round(np.trace(projector)))
    vector = coupling_vector(electron_hamiltonian(lattice, sites))
    forbidden = vector - projector @ vector
    assert np.max(np.abs(forbidden)) < ZERO, (name, vector)
    if mirrors >= 2:
        assert dimension == 0 and np.linalg.norm(vector) < ZERO
    else:
        assert dimension > 0 and np.linalg.norm(vector) > NONZERO, (name, vector)
    results[name] = vector
    shown = np.where(np.abs(vector) < ZERO, 0.0, vector * 1e6)
    print(f'{name}: {mirrors}; {dimension}; '
          + ', '.join(f'{value:.4f}' for value in shown))
largest_zero = max(np.max(np.abs(results[n])) for n in
                   ('square C4v', 'rectangular C2v', 'fcc(111) C3v'))
print(f'Largest |D component| with two mirrors: {largest_zero:.1e} eV')

# A low-symmetry stack and its mirror image distinguish axial from polar D.
generic_sites = make_sites((-0.02, 0.04), (0.05, 0.02))
generic_vector = coupling_vector(electron_hamiltonian(oblique, generic_sites))
normal = np.array([0.5, np.sqrt(3) / 2, 0])
mirror = np.eye(3) - 2 * np.outer(normal, normal)
image_vector = coupling_vector(electron_hamiltonian(
    oblique @ mirror[:2, :2].T, generic_sites @ mirror.T))
axial_error = np.linalg.norm(image_vector + mirror @ generic_vector)
polar_error = np.linalg.norm(image_vector - mirror @ generic_vector)
assert axial_error < ZERO and polar_error > NONZERO
print(f'Mirror-image test: axial-rule error {axial_error:.1e} eV')
print(f'Mirror-image test: polar-rule error {polar_error * 1e6:.3f} micro-eV')

# Spin-orbit coupling is necessary, even when geometry permits D.
no_soc = coupling_vector(electron_hamiltonian(oblique, generic_sites, soc=0))
assert np.linalg.norm(no_soc) < ZERO < np.linalg.norm(generic_vector)
print(f'Low-symmetry |D|: {np.linalg.norm(generic_vector) * 1e6:.3f} micro-eV')
print(f'Same stack without spin-orbit: {np.linalg.norm(no_soc):.1e} eV')

# Broken mirrors do not suffice: inversion can exchange equivalent layers.
inversion_sites = make_sites((0.025, 0.01), (0.05, 0.02), (0.22, 0.22))
assert symmetry_projector(oblique, inversion_sites)[1] == 0
inversion_vector = coupling_vector(electron_hamiltonian(
    oblique, inversion_sites, onsite=(-0.5, 0.3, -0.5)))
assert np.linalg.norm(inversion_vector) < ZERO
print(f'No mirrors but inversion: |D| = {np.linalg.norm(inversion_vector):.1e} eV')

# Six bent atom triples: each has D normal to its plane, their sum cancels.
directions = []
for degree in (0, 120, 240):
    t = np.radians(degree)
    rotation = np.array([[np.cos(t), -np.sin(t)], [np.sin(t), np.cos(t)]])
    directions.append(rotation @ hollow)
triple_vectors = []
for i in range(3):
    for j in range(3):
        if i == j:
            continue
        atoms = make_sites(directions[i], directions[i] + directions[j])
        vector = coupling_vector(electron_hamiltonian(square, atoms, mesh=0),
                                 nz=6, nphi=12)
        plane_normal = np.cross(atoms[1], atoms[2])
        plane_normal /= np.linalg.norm(plane_normal)
        sideways = vector - plane_normal * (plane_normal @ vector)
        assert np.linalg.norm(vector) > NONZERO
        # Finite angular quadrature is the only source of a sideways part.
        assert np.linalg.norm(sideways) < 1e-3 * np.linalg.norm(vector)
        triple_vectors.append(vector)
triple_sum = np.linalg.norm(np.sum(triple_vectors, axis=0))
assert triple_sum < ZERO
print(f'One atom triple: |D| = {np.linalg.norm(triple_vectors[0]) * 1e3:.4f} meV')
print(f'Sum over six triples: |D| = {triple_sum:.1e} eV')

# Linear strain response of C3v: D turns backward at twice the strain angle.
small_strain = 0.002
responses = {}
for degree in (0, 15, 45):
    pair = []
    for sign in (1, -1):
        lattice, sites = strained(triangular, fcc_sites,
                                  sign * small_strain, degree)
        pair.append(coupling_vector(electron_hamiltonian(lattice, sites)))
    responses[degree] = (pair[0] - pair[1]) / (2 * small_strain)
slope = responses[0][0]
assert abs(slope) * small_strain > NONZERO
for degree, response in responses.items():
    t = np.radians(2 * degree)
    predicted = slope * np.array([np.cos(t), -np.sin(t), 0])
    # Cubic strain corrections remain after the central difference.
    assert np.linalg.norm(response - predicted) < 0.02 * abs(slope)
    print(f'Strain slope at {degree} deg (micro-eV per %): '
          + ', '.join(f'{value * 1e4 + 0.0:.3f}' for value in response))


def sense_energy(base, first_degree=20, second_degree=70):
    """Half the sense difference in yz of the energy part odd in m2."""
    def odd_part(sign):
        t1, t2 = np.radians([sign * first_degree, sign * second_degree])
        m1 = np.array([0, np.sin(t1), np.cos(t1)])
        m2 = np.array([0, np.sin(t2), np.cos(t2)])
        energy = electron_energy(base, np.array([m1, m1]), np.array([m2, -m2]))
        return (energy[0] - energy[1]) / 2
    return (odd_part(1) - odd_part(-1)) / 2


sense_c3v = sense_energy(electron_hamiltonian(triangular, fcc_sites))
sense_c4v = sense_energy(electron_hamiltonian(square, on_top))
assert abs(sense_c3v) > NONZERO and abs(sense_c4v) < ZERO
print(f'C3v higher-order sense energy: {sense_c3v * 1e6:.4f} micro-eV')
print(f'C4v higher-order sense energy: {sense_c4v:.1e} eV')

# Numerical sensitivity and areal conversion of the strained example.
lattice, sites = strained(triangular, fcc_sites, 0.01, 0)
base_dense = electron_hamiltonian(lattice, sites, mesh=12)
dense = coupling_vector(base_dense)
sharper = coupling_vector(base_dense, smearing=0.10)
area_cell = abs(np.linalg.det(lattice)) * 1e-18
areal = dense[0] * sc.e / area_cell * 1e3
print(f'1% strain, 12 x 12 mesh: Dx = {dense[0] * 1e6:.3f} micro-eV')
print(f'Same, smearing 0.10 eV: Dx = {sharper[0] * 1e6:.3f} micro-eV')
print(f'12 x 12 mesh, smearing 0.15 eV: Dx = {areal:.4f} mJ/m2')

# Device estimate with separate round parameters; areal energies in mJ/m2.
J_AREA, D_AREA, THICKNESS = 0.10, 0.02, 1e-9
MAGNETIZATION, ANISOTROPY, STIFFNESS = 1.1e6, 2e5, 1.5e-11
DIAMETER, TEMPERATURE, CENTER_SPACING = 50e-9, 300.0, 2e-9
anisotropy_area = ANISOTROPY * THICKNESS * 1e3


def device_energy(m1, m2):
    return (J_AREA * (m1 @ m2) + D_AREA * np.cross(m1, m2)[0]
            - anisotropy_area * (m1[2]**2 + m2[2]**2))


def free_energy_of_vectors(values):
    m1, m2 = values[:3], values[3:]
    return device_energy(m1 / np.linalg.norm(m1), m2 / np.linalg.norm(m2))


random = np.random.default_rng(4)
trials = [minimize(free_energy_of_vectors, random.normal(size=6),
                   method='BFGS', options={'gtol': 1e-8}) for _ in range(12)]
best = min(trials, key=lambda result: result.fun).x
best1, best2 = best[:3] / np.linalg.norm(best[:3]), best[3:] / np.linalg.norm(best[3:])
numerical_cant = np.pi - np.arccos(np.clip(best1 @ best2, -1, 1))
cant = np.arctan2(D_AREA, J_AREA + anisotropy_area)
assert abs(numerical_cant - cant) < 1e-4  # finite-difference gradients


def canted_energy(angle):
    t = angle / 2
    return device_energy(np.array([0, np.sin(t), np.cos(t)]),
                         np.array([0, np.sin(t), -np.cos(t)]))


step = 1e-3
curvature = (canted_energy(cant + step) + canted_energy(cant - step)
             - 2 * canted_energy(cant)) / step**2
restoring = np.hypot(J_AREA + anisotropy_area, D_AREA)
assert abs(curvature / restoring - 1) < 1e-5
radius = DIAMETER / 2
pillar_area = np.pi * radius**2
thermal_angle = np.sqrt(sc.k * TEMPERATURE / (restoring * 1e-3 * pillar_area))
dmi_field = D_AREA * 1e-3 / (MAGNETIZATION * THICKNESS)
dipole_field = (sc.mu_0 * MAGNETIZATION * THICKNESS * radius**2
                / (2 * (radius**2 + CENTER_SPACING**2)**1.5))
dipole_area = dipole_field * MAGNETIZATION * THICKNESS * 1e3
wall_width = np.pi * np.sqrt(STIFFNESS / ANISOTROPY)
print(f'Device J, D, K_eff t: {J_AREA:.2f}, {D_AREA:.2f}, '
      f'{anisotropy_area:.2f} mJ/m2')
print(f'Device Ms {MAGNETIZATION:.1e} A/m; layer {THICKNESS * 1e9:.1f} nm')
print(f'Device K_eff {ANISOTROPY:.1e} J/m3; stiffness {STIFFNESS:.1e} J/m')
print(f'Pillar diameter {DIAMETER * 1e9:.0f} nm; temperature {TEMPERATURE:.0f} K')
print(f'Layer center spacing {CENTER_SPACING * 1e9:.1f} nm')
print(f'Canting from antiparallel: {np.degrees(cant):.3f} deg')
print(f'Canting by free minimization: {np.degrees(numerical_cant):.3f} deg')
print(f'DMI field scale: {dmi_field * 1e3:.2f} mT')
print(f'Thermal rms canting fluctuation in yz plane: {np.degrees(thermal_angle):.2f} deg')
print(f'On-axis dipole field: {dipole_field * 1e3:.2f} mT')
print(f'Dipole energy scale from on-axis field: {dipole_area:.4f} mJ/m2')
print(f'Domain-wall width: {wall_width * 1e9:.1f} nm')
print('ALL CHECKS PASSED')
```

Output:

```
Model: s / p / s layers, energies per surface cell
Spacing 0.277 nm; heights 0.21, 0.23 nm
Exchange splitting 1.50 eV; spin-orbit 0.50 eV
Electronic smearing 0.15 eV; k mesh 6 x 6
Stack: mirrors; allowed dimensions; Dx, Dy, Dz in micro-eV
square C4v: 4; 0; 0.0000, 0.0000, 0.0000
rectangular C2v: 2; 0; 0.0000, 0.0000, 0.0000
fcc(111) C3v: 3; 0; 0.0000, 0.0000, 0.0000
fcc, 1% strain at 0 deg: 1; 1; 7.3412, 0.0000, 0.0000
fcc, 1% strain at 15 deg: 0; 3; 6.4556, -4.0358, -0.0006
square, top slid along x: 1; 1; 0.0000, 463.2765, 0.0000
oblique, C2 axis only: 0; 1; 0.0000, 0.0000, 0.0329
Largest |D component| with two mirrors: 1.4e-16 eV
Mirror-image test: axial-rule error 2.3e-16 eV
Mirror-image test: polar-rule error 7833.760 micro-eV
Low-symmetry |D|: 3916.880 micro-eV
Same stack without spin-orbit: 8.4e-17 eV
No mirrors but inversion: |D| = 8.9e-17 eV
One atom triple: |D| = 8.5439 meV
Sum over six triples: |D| = 1.0e-16 eV
Strain slope at 0 deg (micro-eV per %): 7.535, -0.000, 0.000
Strain slope at 15 deg (micro-eV per %): 6.526, -3.768, -0.000
Strain slope at 45 deg (micro-eV per %): -0.000, -7.535, 0.000
C3v higher-order sense energy: -0.7916 micro-eV
C4v higher-order sense energy: 2.2e-16 eV
1% strain, 12 x 12 mesh: Dx = 5.827 micro-eV
Same, smearing 0.10 eV: Dx = 6.551 micro-eV
12 x 12 mesh, smearing 0.15 eV: Dx = 0.0139 mJ/m2
Device J, D, K_eff t: 0.10, 0.02, 0.20 mJ/m2
Device Ms 1.1e+06 A/m; layer 1.0 nm
Device K_eff 2.0e+05 J/m3; stiffness 1.5e-11 J/m
Pillar diameter 50 nm; temperature 300 K
Layer center spacing 2.0 nm
Canting from antiparallel: 3.814 deg
Canting by free minimization: 3.814 deg
DMI field scale: 18.18 mT
Thermal rms canting fluctuation in yz plane: 4.80 deg
On-axis dipole field: 27.38 mT
Dipole energy scale from on-axis field: 0.0301 mJ/m2
Domain-wall width: 27.2 nm
ALL CHECKS PASSED
```
